\section*{A straight Mott–Schottky plot does not certify the dopant density}

\section{The decision and the belief}

A calculation of depletion width or photocurrent at a semiconductor electrode needs a dopant density. It can be read from a plot of inverse squared capacitance against potential. If the points lie on a line, should the density from its slope go into the calculation? At fixed band bending the width varies as $N^{-1/2}$, so a density too high by a factor 1.414 makes the width too small by $1-1.414^{-1/2}=16\%$.

The belief is that a straight plot confirms the depletion model and therefore the density. It tempts because the ideal model does give a line, and because many faults do bend it. But straightness tests a functional form, while the density comes from a coefficient. Other causes can change the coefficient and keep the form.

\section{What the ideal line says}

Take an n-type electrode with uniform shallow donor density $N$, nondegenerate electrons, no inversion and no faradaic current. Let $z$ point into the semiconductor, and let $\phi(z)\ge0$ be the bulk potential minus the local potential. Its surface value $V$ is the electrode potential measured from flat band, if the change of potential across the Helmholtz layer is neglected. In Gaussian units write $\kappa=\varepsilon/4\pi$; in practical units $\kappa=\varepsilon\varepsilon_0$, and the formulas keep their form. With $e>0$, Poisson's equation is $\kappa\phi''=\rho(\phi)$. Multiplying by $\phi'$ and integrating from the neutral bulk gives, for the depletion charge per area $Q=-\kappa\phi'(0)$,
\begin{equation}
Q^2=2\kappa\int_0^V\rho\,d\phi,\qquad
C=\frac{dQ}{dV}=\frac{\kappa\rho(V)}{Q}.
\label{first}
\end{equation}
For shallow donors $\rho=eN(1-e^{-e\phi/kT})$. When $eV\gg kT$, the integral is $eN(V-kT/e)$ and $\rho(V)=eN$, so
\begin{equation}
\frac1{C^2}=\frac{Q^2}{(\kappa eN)^2}
=\frac{2}{\kappa eN}\left(V-\frac{kT}{e}\right)
=\frac{8\pi}{\varepsilon eN}\left(V-\frac{kT}{e}\right).
\label{ideal}
\end{equation}
The last form is Gaussian. The density read from a plot is therefore
\begin{equation}
N_{\rm app}=\frac{2}{\kappa e}\left[\frac{d(C^{-2})}{dV}\right]^{-1},
\end{equation}
with $C$ per projected area.

The example is an n-GaN electrode with $\varepsilon=9.5$, $N=10^{17}\,\mathrm{cm^{-3}}$ and $T=300$ K. Lines are fitted to nine equally spaced potentials from 1 to 3 V, and these settings stay fixed while one disturbance at a time is added. The ideal capacitance at 1 V is $0.0832\,\mu\mathrm{F/cm^2}$, or $7.475\times10^4$ cm per $\mathrm{cm^2}$ in Gaussian units. The ideal fit returns $1.000\times10^{17}\,\mathrm{cm^{-3}}$ and an intercept of 0.026 V, which is $kT/e$.

\section{Roughness: the scale decides}

Let the true area be $r$ times the projected area. If the surface is smooth on the scale of the depletion width $W$, each patch behaves as a flat electrode. Then $C$ becomes $rC$, the slope is divided by $r^2$, and
\begin{equation}
N_{\rm app}=r^2N.
\end{equation}
The ideal line is only rescaled, so the quality of the fit carries no trace of the error.

This fails when the relief is not large compared with $W$. Consider a surface $z=h=a\cos qx$ with small slope, in the depletion approximation. Put $g=eN/\kappa$ and $s=qW$, where $W$ is the flat-surface width at the same $V$. Write
\[
\phi=\tfrac12g(W-z)^2+\phi_1+\phi_2,
\]
with $\phi_1,\phi_2$ harmonic and of first and second order in $a$. The depletion edge lies at $W+\eta_1+\eta_2$, where both $\phi$ and $\partial_z\phi$ vanish.

At first order the surface condition $\phi=V$ gives $\phi_1(0)=gWh$, and the edge conditions give $\phi_1(W)=0$ and $g\eta_1=-\partial_z\phi_1(W)$. Hence
\[
\phi_1=gWh\,\frac{\sinh q(W-z)}{\sinh s},\qquad
\eta_1=\frac{s}{\sinh s}\,h .
\]
At second order, average over $x$, with $\langle h^2\rangle=a^2/2$. The surface condition is $\langle gh^2/2+h\,\partial_z\phi_1(0)+\phi_2(0)\rangle=0$, with $\partial_z\phi_1(0)=-gsh\coth s$. The edge condition is $\langle g\eta_1^2/2+\eta_1\partial_z\phi_1(W)+\phi_2(W)\rangle=0$, whose middle term is $-g\langle\eta_1^2\rangle$. Therefore
\[
\langle\phi_2(0)\rangle=\frac{ga^2}{2}\left(s\coth s-\frac12\right),\qquad
\langle\phi_2(W)\rangle=\frac{ga^2}{4}\frac{s^2}{\sinh^2s}.
\]
The average of a harmonic function over $x$ is linear in $z$. Since $\partial_z^2\phi_1(W)=q^2\phi_1(W)=0$, the condition of zero gradient at the edge gives $g\langle\eta_2\rangle=-\partial_z\langle\phi_2\rangle$, so
\[
\langle\eta_2\rangle=\frac{\langle\phi_2(0)\rangle-\langle\phi_2(W)\rangle}{gW}
=\frac{a^2q}{2}\left(\coth s-\frac1{2s}-\frac{s}{2\sinh^2s}\right).
\]
The charge is $Q=eN(W+\langle\eta_2\rangle)$. Dividing $dQ/dV$ by its flat value $eN\,dW/dV$ leaves $1+d\langle\eta_2\rangle/dW$:
\begin{equation}
\frac{C}{C_{\rm flat}}=1+\frac{a^2q^2}{2}F(s),\qquad
F=\frac1{2s^2}-\frac{3}{2\sinh^2s}+\frac{s\cosh s}{\sinh^3s}.
\label{relief}
\end{equation}

For small $s$, $1/\sinh^2s=1/s^2-1/3+\dots$ and $s\cosh s/\sinh^3s=1/s^2+\dots$, so $F\to1/2$. The ratio becomes $1+a^2q^2/4$, the small-slope value of $r$. For large $s$, $F\to1/(2s^2)$, so $C\simeq(\kappa/W)(1+a^2/4W^2)$ and $C^{-2}\simeq(W^2-a^2/2)/\kappa^2$. The relief then moves the intercept and leaves the slope correct.

As a test of the expansion, two-dimensional Poisson--Boltzmann solutions at $V=5$ V and $aq=0.1$, with holes left out although GaN in equilibrium would be inverted at this bending, gave $F=0.364$ at $s=1$ and 0.071 at $s=3$; equation (\ref{relief}) gives 0.365 and 0.071.

The fine-relief slope does not need small amplitude. Lateral variations of the signal potential decay into the semiconductor. If they have died out before a flat edge at $z=Z$, the signal there is linear in $z$ and extrapolates to its surface value at a plane $z_0$ set by the relief. Thus $C=\kappa/(Z-z_0)$. With $dQ=eN\,dZ$,
\[
dV=\frac{dQ}{C}=\frac{eN}{\kappa}(Z-z_0)\,dZ,\qquad
d(C^{-2})=\frac{2(Z-z_0)}{\kappa^2}\,dZ,
\]
and the quotient is the ideal slope $2/(\kappa eN)$.

Now take two steep corrugations of the same shape, with amplitude 0.15 of the period and $r=1.194$. Their periods are 4000 and 200 nm, while the ideal width runs from 101 to 177 nm. The two-dimensional solutions give
\begin{align*}
4000\ \mathrm{nm}:&\quad N_{\rm app}=1.41\times10^{17}\,\mathrm{cm^{-3}},\\
200\ \mathrm{nm}:&\quad N_{\rm app}=0.996\times10^{17}\,\mathrm{cm^{-3}}.
\end{align*}
Both fits have $R^2=0.999998$. The coarse result is close to $r^2N=1.43\times10^{17}\,\mathrm{cm^{-3}}$. For the fine surface, correcting by $r^2$ would create an error. Its small-slope intercept estimate uses $a=30$ nm and $W^2/(V-kT/e)=101.1^2/0.974\simeq10490\,\mathrm{nm^2/V}$: the shift is $(30^2/2)/10490=0.043$ V. Adding $kT/e$ gives 0.069 V, against a fitted 0.066 V.

\section{Deep donors: a straight line with the wrong density}

Return to a flat surface and add deep donors of density $N_t$, neutral in the bulk and ionized where $\phi$ exceeds $V_t$. Suppose they follow both the bias and the signal. For $V$ above $V_t$ by many $kT/e$, the charge integral in (\ref{first}) gains $eN_t(V-V_t)$, and $\rho(V)=e(N+N_t)$. Hence
\begin{equation}
\frac1{C^2}=\frac{2}{\kappa e(N+N_t)}
\left[V-\frac{N\,kT/e+N_tV_t}{N+N_t}\right].
\label{slow}
\end{equation}
In this regime the line is straight, but its slope counts both kinds of donor.

If the traps follow the slow bias but not the signal, only electrons at the depletion edge respond, and $C=\kappa/W$. The trap crossing lies a distance $\lambda$ from that edge. Only shallow donors are charged between them, so $V_t=eN\lambda^2/2\kappa$. Integrating $z\rho/\kappa$ over the depleted layer gives
\begin{align}
V&=\frac{e}{2\kappa}\left[NW^2+N_t(W-\lambda)^2\right],\\
\frac{dV}{dW}&=\frac e\kappa\left[NW+N_t(W-\lambda)\right].
\end{align}
Since $d(C^{-2})/dW=2W/\kappa^2$, dividing the derivatives yields
\begin{equation}
N_{\rm app}=N+N_t\left(1-\frac\lambda W\right).
\label{fast}
\end{equation}
This local density rises with bias, so the plot is curved, though the curvature can be weak. The thermal tail at the edge is included by using $V_t-kT/e$ in $\lambda$.

Between the limits, let $f$ be the filled fraction, $n$ the electron density, $c$ the capture coefficient and $e_n$ the emission rate. From $\dot f=cn(1-f)-e_nf$, a small signal at angular frequency $\omega$ gives $\delta f=c(1-f)\,\delta n/(i\omega+cn+e_n)$. Steady balance, $cn(1-f)=e_nf$, makes $cn+e_n=e_n/(1-f)$. With $\delta n=-n\,e\,\delta\phi/kT$,
\[
\kappa\,\delta\phi''=\frac{e^2}{kT}
\left[n+\frac{N_tf(1-f)}{1+i\omega(1-f)/e_n}\right]\delta\phi .
\]
The capacitance is the real part of $-\kappa\,\delta\phi'(0)/\delta\phi(0)$.

Take $N_t=5\times10^{16}\,\mathrm{cm^{-3}}$ at $E_t=0.60$ eV below the conduction band. An electron mass $m$ of 0.20 free-electron masses gives an effective density of states $N_c=2.24\times10^{18}\,\mathrm{cm^{-3}}$. If the shallow donors are fully ionized in the bulk, the Fermi level there lies $kT\ln(N_c/N)=0.080$ eV below the band; incomplete ionization of donors 20 meV deep would lower it by about 4 meV, which is neglected here. With the trap degeneracy factor set to one, half the traps are filled where the Fermi level meets the trap level, so $eV_t=E_t-kT\ln(N_c/N)$ and $V_t=0.520$ V. There $n=N_ce^{-E_t/kT}$, and steady balance at $f=1/2$ gives $e_n=cN_ce^{-E_t/kT}$. Taking $c$ as a capture cross-section of $10^{-15}\,\mathrm{cm^2}$ times the thermal speed $(3kT/m)^{1/2}=2.61\times10^7$ cm/s gives $e_n=4.9\,\mathrm{s^{-1}}$. Solving this equation and fitting the same window gives
\begin{align*}
0.01\ \mathrm{Hz}:&\quad N_{\rm app}=1.50\times10^{17}\,\mathrm{cm^{-3}},\\
1\ \mathrm{Hz}:&\quad N_{\rm app}=1.44\times10^{17}\,\mathrm{cm^{-3}},\\
10\ \mathrm{kHz}:&\quad N_{\rm app}=1.23\times10^{17}\,\mathrm{cm^{-3}}.
\end{align*}
The slow intercept agrees with (\ref{slow}): $(0.026+0.5\times0.520)/1.5=0.19$ V. At 10 kHz, (\ref{fast}) with $\lambda=72$ nm gives $1+0.5(1-72/99.2)=1.14$ at 1 V and $1+0.5(1-72/164.2)=1.28$ at 3 V, in units of $10^{17}\,\mathrm{cm^{-3}}$. The fitted value lies between them. Despite this 13\% rise in local density, $R^2=0.99976$, and the capacitance stays within about 0.8\% of the value implied by the fitted line, which is 1.6\% in the plotted $C^{-2}$. A careful plot of the residuals could show that curvature; $R^2$ hardly does.

For the depletion width itself, the shallow density alone is not enough either once the traps are ionized. At 3 V the width is 164 nm. The ideal formula gives 177 nm with $N$ and $177/\sqrt{1.5}=144$ nm with $N+N_t$, so the calculation needs both densities and $V_t$.

\section{Frequency can also spoil the intercept}

Not every frequency effect falsifies the slope strongly. Let an ideal capacitance $C$ in series with resistance $R$ be read as a parallel capacitance $C_p$. The admittance is $i\omega C/(1+i\omega RC)$, and its imaginary part divided by $\omega$ is $C_p=C/(1+\omega^2R^2C^2)$. Therefore
\begin{equation}
\frac1{C_p^2}=\frac1{C^2}+2(\omega R)^2+(\omega R)^4C^2 .
\end{equation}
Differentiating with respect to $C^{-2}$ multiplies the local slope by $1-(\omega RC)^4$. For $R=10\,\Omega\,\mathrm{cm^2}$ at 100 kHz, $\omega RC$ falls from 0.52 at 1 V to 0.30 at 3 V. The fitted density is only 2.3\% high, but the intercept is $-0.61$ V instead of $+0.03$ V. A nearly correct density can thus accompany a badly wrong flat-band potential.

\section{The model beside a real electrode}

The GaN permittivity and doping are rough typical values. The trap density, half the shallow density, is high for good epitaxial material, and the corrugations suit a deliberately textured surface better than a smooth grown film. In the slow limit the fractional error is $N_t/N$, so cleaner material reduces it proportionally. Real traps also feel the field. At the crossing it is 0.14 MV/cm, and a one-dimensional Poole--Frenkel estimate raises emission to about $170\,\mathrm{s^{-1}}$; averaging the rate over emission directions gives about $40\,\mathrm{s^{-1}}$. Either rate would move the 1 Hz reading towards the slow limit, a change of about 4\%, while 10 kHz would remain fast. Heating to 350 K, without field enhancement, gives a rate of about $180\,\mathrm{s^{-1}}$. Using $\varepsilon=10.4$ instead of 9.5 to read the same slope lowers the density by 8.7\%. The flat-surface peak field is below 0.42 MV/cm, against a breakdown field of roughly 3 MV/cm. Surface states and faradaic current are not sized here and may matter in a real cell.

\section{What would justify using the density}

The slope contains true area and density only as $A^2N$ when the relief is coarse. Removing $r^2$ is therefore justified only if the measured area counts relief much coarser than $W$ and leaves out finer relief. Relief with a period of several $W$ lies between the limits. Using (\ref{relief}) in the slope of $C^{-2}$ gives, for small slopes of the surface, $N_{\rm app}/N=1+a^2q^2(F+\tfrac12s\,dF/ds)$. The bracket falls from $1/2$ for coarse relief, where the ratio is $r^2$, to 0.26 at a period of $2\pi W$, so the full factor $r^2$ would overcorrect. Below a period of about $2.8W$ the bracket turns slightly negative, no lower than $-0.016$, before it tends to zero; this has the sign of the small deficit in the 200 nm result. A change of slope with frequency reveals a disturbance but does not identify it, since traps and series resistance can both cause one. A constant slope may mean only that all chosen frequencies lie on one side of the trap response. Traps held neutral throughout a fast bias sweep add no charge and leave the ideal slope, so changing the dwell time at each bias supplies separate evidence, provided the times chosen span the trap emission time $1/e_n$, here about 0.2 s without field enhancement and roughly 6 to 30 ms with the Poole--Frenkel estimates above.

The density should enter the calculation only after these alternatives have been bounded for the electrode in hand. In this example, lines with $R^2$ above 0.9997 give densities from $1.0$ to $1.5\times10^{17}\,\mathrm{cm^{-3}}$ for the same shallow doping. The numerical output lists the individual fits.

\section*{Computed results}
\begin{verbatim}
Relative permittivity: 9.5
Shallow donor density N: 1e+17 cm^-3
Temperature: 300 K
Thermal voltage: 0.02585 V
Debye length: 11.65 nm
Ideal effective width at 1 V: 101.1 nm
Ideal effective width at 3 V: 176.7 nm
Ideal capacitance at 1 V: 0.08317 uF/cm2
Same capacitance, Gaussian: 7.475e+04 cm per cm2
Ideal, 1 to 3 V: N_app 1.000e+17 cm^-3, intercept 0.0259 V, R^2 1.000000
Relief factor F at qW=1: 2D 0.3638, theory 0.3646
Relief factor F at qW=3: 2D 0.0705, theory 0.0707
Corrugation amplitude/period: 0.15
Roughness factor r: 1.194
r squared: 1.427
Rough, period 4000 nm: N_app 1.414e+17 cm^-3, intercept 0.0335 V, R^2 0.999998
Rough, period 200 nm: N_app 9.964e+16 cm^-3, intercept 0.0663 V, R^2 0.999998
Deep donor density Nt: 5e+16 cm^-3
Deep donor depth: 0.6 eV
Capture cross-section: 1e-15 cm2
Band bending at trap crossing: 0.5196 V
Effective lambda: 72 nm
Trap emission rate: 4.88 1/s
Deep donors, static limit: N_app 1.500e+17 cm^-3, intercept 0.1904 V, R^2 1.000000
Deep donors, 0.01 Hz: N_app 1.500e+17 cm^-3, intercept 0.1904 V, R^2 1.000000
Deep donors, 1 Hz: N_app 1.442e+17 cm^-3, intercept 0.1086 V, R^2 0.999989
Deep donors, 10000 Hz: N_app 1.230e+17 cm^-3, intercept -0.1716 V, R^2 0.999761
Fast-signal width at 1 V: 99.24 nm
Fast-signal width at 3 V: 164.2 nm
Fast-signal formula N_app at 1 V: 1.137e+17 cm^-3
Fast-signal formula N_app at 3 V: 1.281e+17 cm^-3
Series resistance: 10 ohm cm2
omega R C at 100 kHz, 1 V: 0.5226
omega R C at 100 kHz, 3 V: 0.2991
Parallel reading, 100 kHz: N_app 1.023e+17 cm^-3, intercept -0.6057 V, R^2 0.999943
Helmholtz capacitance: 10 uF/cm2
Helmholtz intercept shift: -0.06738 mV
Bulk ionized donor fraction: 0.8579
Thermal intercept with neutral donors: 26.14 mV
Degeneracy correction to kT term: 0.7876 %
Field at trap crossing: 0.1407 MV/cm
Poole-Frenkel barrier lowering there: 0.09236 eV
Field-enhanced emission rate: 173.8 1/s
Emission rate at 350 K, no field: 182.9 1/s
N change if permittivity is 10.4: -8.654 %
Band bending where surface holes equal N: 3.161 V
Upper bound on flat peak field at 3 V: 0.414 MV/cm
Interband tunnelling exponent at that field: 462.6
\end{verbatim}
